\section*{Model and conventions}

Two concentric conducting hemispheres of radii $R_{\rm i}<R_{\rm o}$ stand on a base plane through their common centre. Their mean radius is $R_0=(R_{\rm i}+R_{\rm o})/2$. The entrance and exit slits lie in the base plane on opposite sides of the centre. I take them to be short arcs centred on the circle of radius $R_0$, and I measure their widths along the radius. An electron has mass $m$ and charge $-e$. I work under four premises.

\begin{enumerate}
\item The motion in the analyser is nonrelativistic, with no magnetic field and no space charge.
\item Between the hemispheres the potential $V(r)$ is the spherically symmetric solution of Laplace's equation, right up to the base plane.
\item In front of the entrance and behind the exit the potential is uniform and equal to $V_0=V(R_0)$. The change from $V_0$ to $V(r)$ takes place in a layer at the base plane whose thickness I let go to zero.
\item The rays I consider cross both layers and touch neither hemisphere.
\end{enumerate}

By $E$ I mean the kinetic energy in front of the entrance, at the potential $V_0$. The pass energy $E_0$ is the value of $E$ that belongs to the circular orbit of radius $R_0$. A ray enters at radius $r_1=R_0+x_1$ and leaves at $r_2=R_0+x_2$, so both offsets count positive away from the centre. The entrance angle $\alpha$, in radians, is defined in front of the entrance by the outward radial velocity $v\sin\alpha$, where $v$ is the speed. For a ray in the plane of the mean orbit, $\alpha$ is the in-plane angle to the normal of the base plane. I use the reduced variables
\begin{equation}
\xi=\frac{x_1}{R_0},\qquad \varepsilon=\frac{E-E_0}{E_0}.
\end{equation}

\section*{Problem 1. The field that sets the pass energy}

Find the potential between the hemispheres, and the voltage across them, for a given pass energy $E_0$.

\paragraph{Solution.}
The spherically symmetric solution of Laplace's equation is a constant plus a multiple of $1/r$. I measure the potential energy from its value on the mean radius and write
\begin{equation}
U(r)=-e\,[V(r)-V_0]=K\left(\frac1{R_0}-\frac1r\right).
\end{equation}
For $K>0$ the force points to the centre and has magnitude $K/r^2$. On the circular orbit it supplies the centripetal force, $mv^2/R_0=K/R_0^2$, and there $mv^2=2E_0$. Hence
\begin{equation}\label{eq:field}
K=2E_0R_0,\qquad V(r)-V_0=\frac{2E_0}{e}\left(\frac{R_0}{r}-1\right).
\end{equation}
The inner hemisphere is positive with respect to $V_0$ and the outer one negative. I subtract the two potentials and use $2R_0=R_{\rm i}+R_{\rm o}$:
\begin{equation}\label{eq:voltage}
V(R_{\rm i})-V(R_{\rm o})=\frac{E_0}{e}\left(\frac{R_{\rm o}}{R_{\rm i}}-\frac{R_{\rm i}}{R_{\rm o}}\right).
\end{equation}

\section*{Problem 2. Crossing the entrance}

An electron arrives with energy $E$, offset $x_1$ and angle $\alpha$. Find its angular momentum about the centre once it is inside the field.

\paragraph{Solution.}
In the entrance layer the potential energy changes from zero to
\begin{equation}
U(r_1)=2E_0\left(1-\frac{R_0}{r_1}\right)=\frac{2E_0\,\xi}{1+\xi}.
\end{equation}
An electron that enters outside the mean radius is therefore slowed, and one that enters inside it is accelerated. The force parallel to the base plane stays finite while the crossing time goes to zero, so the layer transfers no momentum parallel to that plane. The radial direction at the entry point lies in the base plane, and the radial part of the kinetic energy keeps its value $E\sin^2\alpha$. By energy conservation, the part that belongs to motion perpendicular to the radius is
\begin{equation}
E_\perp=E-U(r_1)-E\sin^2\alpha=E\cos^2\alpha-\frac{2E_0\,\xi}{1+\xi}.
\end{equation}
Energy and angle appear here in a single combination, for which I introduce
\begin{equation}\label{eq:eta}
\eta=\frac{E\cos^2\alpha}{E_0}-1=\varepsilon-(1+\varepsilon)\sin^2\alpha .
\end{equation}
The angular momentum $L$ then follows from
\begin{equation}\label{eq:L}
L^2=2m\,r_1^2E_\perp=2m\,r_1^2E_0\left(1+\eta-\frac{2\xi}{1+\xi}\right).
\end{equation}

\section*{Problem 3. The exit point in closed form}

Solve for the orbit and express $x_2$ through $x_1$, $E$ and $\alpha$ without expanding in any of them.

\paragraph{Solution.}
The force is central, so $L=mr^2\dot\theta$ is conserved and the orbit lies in a plane through the centre. I count the polar angle $\theta$ in that plane from the entry point. The orbital plane cuts the base plane along the line through the entry point and the centre, so the electron returns to the base plane at $\theta=\pi$. Tilting the entrance velocity along the slit at fixed $\alpha$ turns the orbital plane about this line and leaves $L$ and the exit point unchanged.

With $u=1/r$ and a prime for $d/d\theta$, I have $\dot r=-(L/m)u'$ and $\ddot r=-(L/m)^2u^2u''$. The radial equation $m(\ddot r-r\dot\theta^2)=-Ku^2$ becomes Binet's equation,
\begin{equation}
u''+u=\frac1p,\qquad p=\frac{L^2}{mK}=\frac{r_1^2E_\perp}{E_0R_0}.
\end{equation}
The initial conditions are $u(0)=1/r_1$ and $u'(0)=-mv\sin\alpha/L\equiv-\kappa$. With $m^2v^2=2mE$ and $L^2=2mE_0R_0p$ the solution is
\begin{equation}\label{eq:orbit}
u(\theta)=\frac1p+\left(\frac1{r_1}-\frac1p\right)\cos\theta-\kappa\sin\theta,
\qquad \kappa=\sqrt{\frac{E}{E_0R_0p}}\,\sin\alpha .
\end{equation}
Since $p$ is even in $\alpha$, the last term is the part of $u$ that is odd in $\alpha$. It first returns to zero at $\theta=\pi$, and this is the focusing property of the half turn. At that angle
\begin{equation}\label{eq:harmonic}
\frac1{r_1}+\frac1{r_2}=\frac2p,\qquad\text{or}\qquad r_2=r_1\,\frac{p/r_1}{2-p/r_1}.
\end{equation}
The exit layer has no thickness and does not displace the ray. From \eqref{eq:L} I get
\begin{equation}
\frac p{r_1}=(1+\eta)-\xi(1-\eta),\qquad 2-\frac p{r_1}=(1+\xi)(1-\eta).
\end{equation}
The factor $1+\xi$ cancels against $r_1=R_0(1+\xi)$, which leaves $r_2/R_0=(1+\eta)/(1-\eta)-\xi$. Subtracting $R_0$ from $r_2$ gives what I shall call the full map:
\begin{equation}\label{eq:map}
x_2=-x_1+2R_0\,\frac{\eta}{1-\eta}.
\end{equation}
It holds under the four premises, which require $\eta<1$ for a finite positive $r_2$.

I draw two consequences from it. For fixed $E$ and $\alpha$ the entrance slit is imaged with radial magnification $-1$, whatever its width. Also, a ray of energy $E$ and angle $\alpha$ lands where a ray of energy $E\cos^2\alpha$ and zero angle lands, if both start from the same point.

\section*{Problem 4. Dispersion and angular aberration}

Expand the full map for small $\varepsilon$ and $\alpha$. Identify the energy dispersion and the angular aberration, and find the terms of next order.

\paragraph{Solution.}
I count $\varepsilon$ and $\alpha^2$ as small quantities of the same order and write $O_3$ for terms of third order in them. With $\sin^2\alpha=\alpha^2-\alpha^4/3+\dots$, equation \eqref{eq:eta} gives
\begin{equation}
\eta=\varepsilon-\alpha^2-\varepsilon\alpha^2+\tfrac13\alpha^4+O_3,
\qquad \eta^2=\varepsilon^2-2\varepsilon\alpha^2+\alpha^4+O_3 .
\end{equation}
I insert these in $\eta/(1-\eta)=\eta+\eta^2+O_3$ and obtain
\begin{equation}\label{eq:series}
\frac{x_1+x_2}{R_0}=2\varepsilon-2\alpha^2+\left(2\varepsilon^2-6\varepsilon\alpha^2+\tfrac83\alpha^4\right)+O_3 .
\end{equation}
To leading order, for $|\varepsilon|\ll1$ and $\alpha^2\ll1$, the exit offset is therefore
\begin{equation}\label{eq:lead}
\boxed{\,x_2=-x_1+2R_0\,\frac{E-E_0}{E_0}-2R_0\,\alpha^2\,}
\end{equation}
The second term defines the energy dispersion,
\begin{equation}\label{eq:disp}
D=\left.\frac{\partial x_2}{\partial E}\right|_{E=E_0,\ \alpha=0}=\frac{2R_0}{E_0},
\end{equation}
so faster electrons land farther out. The third term is the angular aberration. It moves the ray inward for either sign of $\alpha$, by the same distance as an energy loss of $E_0\alpha^2$.

The coefficient of $x_1$ depends on my convention that $E$ is measured at the potential $V_0$. The kinetic energy just inside the field differs from $E_0$ by the fraction $\varepsilon_{\rm loc}=\varepsilon-2\xi$, to first order in $\xi$. In that variable the same ray obeys $x_2=3x_1+2R_0\varepsilon_{\rm loc}-2R_0\alpha^2$. Electrons of one spectral line share the same total energy and hence the same $\varepsilon$ across the slit, so I continue with \eqref{eq:lead}.

\section*{Problem 5. The band of transmitted energies}

The entrance slit has full width $w_1$, the exit slit has full width $w_2$, and the angles are limited to $|\alpha|\le\alpha_{\rm m}$. Find the range of energies that can pass, first to leading order and then from the full map.

\paragraph{Solution.}
I solve \eqref{eq:lead} for the energy of the ray that joins two given points of the slits:
\begin{equation}\label{eq:eps}
\varepsilon=\frac{x_1+x_2}{2R_0}+\alpha^2 .
\end{equation}
With $|x_1|\le w_1/2$ and $|x_2|\le w_2/2$, the first term lies between $-b$ and $b$, where
\begin{equation}
b=\frac{w_1+w_2}{4R_0}.
\end{equation}
The lowest energy, $\varepsilon=-b$, belongs to the ray that joins the two inner slit edges with $\alpha=0$. The highest, $\varepsilon=b+\alpha_{\rm m}^2$, belongs to the ray that joins the two outer edges with $|\alpha|=\alpha_{\rm m}$. The base width of the pass band is the difference,
\begin{equation}\label{eq:base}
\Delta E_{\rm B}=E_0\left(\frac{w_1+w_2}{2R_0}+\alpha_{\rm m}^2\right).
\end{equation}
The slits widen the band equally on both sides of $E_0$, whereas the angles extend its upper edge and leave its lower edge in place.

In the full map \eqref{eq:map} it is $\eta/(1-\eta)$ that lies between $-b$ and $b$. This function increases with $\eta$, so for $b<1$ the allowed values are $-b/(1-b)\le\eta\le b/(1+b)$. From $1+\varepsilon=(1+\eta)/\cos^2\alpha$ I find the band edges
\begin{equation}\label{eq:edges}
\varepsilon_{\min}=-\frac{b}{1-b},\qquad
\varepsilon_{\max}=\frac{1+2b}{(1+b)\cos^2\alpha_{\rm m}}-1 .
\end{equation}

\section*{Problem 6. Area, centroid and variance of the pass band}

Let the incoming electrons be distributed uniformly and independently over $|x_1|\le w_1/2$ and $|\alpha|\le\alpha_{\rm m}$, in the same way at every energy. Let $T(\varepsilon)$ be the fraction that passes the exit slit. Find the area, centroid and variance of $T$ from the leading-order map.

\paragraph{Solution.}
To integrate $T(\varepsilon)$ against a function $f(\varepsilon)$, I hold $x_1$ and $\alpha$ fixed and change the integration variable from $\varepsilon$ to $x_2$. By \eqref{eq:eps} the Jacobian is the constant $1/(2R_0)$, and the exit slit restricts $x_2$ to an interval of length $w_2$. Thus
\begin{equation}
\int T(\varepsilon)f(\varepsilon)\,d\varepsilon=\frac{w_2}{2R_0}
\left\langle f\!\left(\frac{x_1+x_2}{2R_0}+\alpha^2\right)\right\rangle ,
\end{equation}
where the average runs over independent uniform distributions of $x_1$, $x_2$ and $\alpha$. The choice $f=1$ gives the area $w_2/(2R_0)$. The normalised pass band is then the distribution of a sum of three independent terms, whose means and variances add.

An offset spread uniformly over a width $w$ has mean zero and variance $w^2/12$. For the angle I have $\langle\alpha^2\rangle=\alpha_{\rm m}^2/3$ and $\langle\alpha^4\rangle=\alpha_{\rm m}^4/5$, so the variance of $\alpha^2$ is $(1/5-1/9)\alpha_{\rm m}^4=4\alpha_{\rm m}^4/45$. In energy units the centroid lies above $E_0$ by
\begin{equation}\label{eq:shift}
\delta E=\tfrac13E_0\,\alpha_{\rm m}^2 ,
\end{equation}
and the variance is
\begin{equation}\label{eq:var}
\sigma_{\rm A}^2=E_0^2\left(\frac{w_1^2+w_2^2}{48R_0^2}+\frac{4\alpha_{\rm m}^4}{45}\right).
\end{equation}

\section*{Problem 7. Line shape and full width at half maximum}

Keep the uniform illumination and the leading-order map, and take equal slits, $w_1=w_2=w$, so that $b=w/(2R_0)$. Find $T$ itself and its full width at half maximum.

\paragraph{Solution.}
At fixed $\varepsilon$ and $\alpha$ the image of the entrance slit is a strip of width $w$, displaced from the exit slit by $2R_0(\varepsilon-\alpha^2)$. The fraction of the strip inside the exit slit is $\Lambda\big((\varepsilon-\alpha^2)/b\big)$, with the triangle function $\Lambda(y)=\max(0,1-|y|)$. I put
\begin{equation}
z=\frac{\varepsilon}{b},\qquad q=\frac{\alpha_{\rm m}^2}{b},\qquad t=\frac{|\alpha|}{\alpha_{\rm m}},
\end{equation}
so that $q$ is the largest aberration $2R_0\alpha_{\rm m}^2$ in units of the slit width. The average over angles is
\begin{equation}
T=\int_0^1\Lambda(z-qt^2)\,dt .
\end{equation}
With the notation $y_+=\max(y,0)$ the triangle is $\Lambda(y)=(y+1)_+-2y_++(y-1)_+$. Therefore $T=g(z+1)-2g(z)+g(z-1)$, where
\begin{equation}
g(y)=\int_0^1(y-qt^2)_+\,dt=
\begin{cases}
0, & y\le0,\\
\dfrac{2y^{3/2}}{3\sqrt q}, & 0\le y\le q,\\
y-q/3, & y\ge q .
\end{cases}
\end{equation}
For $0<q\le1$ this gives five pieces,
\begin{equation}\label{eq:shape}
T=\begin{cases}
\frac23(z+1)^{3/2}/\sqrt q, & -1\le z\le q-1,\\
1+z-q/3, & q-1\le z\le0,\\
1+z-q/3-\frac43z^{3/2}/\sqrt q, & 0\le z\le q,\\
1-z+q/3, & q\le z\le1,\\
1-z+q/3+\frac23(z-1)^{3/2}/\sqrt q, & 1\le z\le1+q,
\end{cases}
\end{equation}
and $T=0$ elsewhere, in agreement with the base width \eqref{eq:base}.

The first two pieces rise and the last two fall. The middle piece has slope $1-2\sqrt{z/q}$, so the maximum is at $z=q/4$, where
\begin{equation}\label{eq:peak}
T_{\max}=1-\frac q4 .
\end{equation}
I look for the half-maximum points on the two straight pieces. Setting each equal to $1/2-q/8$ gives
\begin{equation}
z_-=-\frac12+\frac{5q}{24},\qquad z_+=\frac12+\frac{11q}{24}.
\end{equation}
The point $z_-$ lies on its straight piece if $z_-\ge q-1$, that is, if $q\le12/19$. The point $z_+$ lies on its straight piece if $z_+\ge q$, that is, if $q\le12/13$. The first condition is the stricter one. Under it $z_+-z_-=1+q/4$, and multiplication by $bE_0$ gives
\begin{equation}\label{eq:fwhm}
\boxed{\,\Delta E_{1/2}=E_0\left(\frac{w}{2R_0}+\frac{\alpha_{\rm m}^2}{4}\right)}
\qquad\text{for}\quad \alpha_{\rm m}^2\le\frac{12}{19}\,\frac{w}{2R_0}.
\end{equation}
The slit contribution is $w/D$, and the angular contribution is $E_0\alpha_{\rm m}^2/4$. Half the base width is $E_0[w/(2R_0)+\alpha_{\rm m}^2/2]$, which exceeds the full width at half maximum by $E_0\alpha_{\rm m}^2/4$.

\section*{Problem 8. Sharing the width between slit and angle}

Let the incoming flux per unit offset, angle and energy be constant. Keep $E_0$, $R_0$, the slit length and the acceptance along the slit fixed. For equal slits, which $q$ gives the largest count rate at a prescribed $\sigma_{\rm A}$?

\paragraph{Solution.}
The flux admitted per unit energy is proportional to $w\alpha_{\rm m}$, and the area of the pass band is $b$ by Problem 6. The count rate is thus proportional to $b^2\alpha_{\rm m}=b^{5/2}q^{1/2}$. For equal slits \eqref{eq:var} reads $\sigma_{\rm A}^2=E_0^2b^2(1/6+4q^2/45)$. I use this to eliminate $b$ and find a rate proportional to
\begin{equation}\label{eq:rate}
C(q)=q^{1/2}\left(\frac16+\frac{4q^2}{45}\right)^{-5/4}.
\end{equation}
This function tends to zero for both $q\to0$ and $q\to\infty$. Its logarithmic derivative vanishes when $1/6+4q^2/45=4q^2/9$, so the maximum is at
\begin{equation}
q_{\rm opt}=\sqrt{15/32}=0.685.
\end{equation}
There the angles supply one fifth of the variance and the slits four fifths.

\section*{Problem 9. An analyser of 150 mm radius at 20 eV}

Take $R_0=150$ mm and $E_0=20$ eV. As assumed parameters of a model instrument, take an inner radius of 120 mm, equal slits of width $w=1.5$ mm and $\alpha_{\rm m}=0.05$ rad. Find the voltages, the dispersion, the aberration and the resolution, and check that the transmitted rays clear the hemispheres.

\paragraph{Solution.}
The outer radius is $2R_0-R_{\rm i}=180$ mm. By \eqref{eq:field} the inner hemisphere is at $10$ V and the outer one at $-6.67$ V relative to $V_0$. The voltage \eqref{eq:voltage} across them is 16.7 V.

The dispersion \eqref{eq:disp} is $D=15$ mm/eV. At $E=E_0$ a ray with the largest angle lands $2R_0\alpha_{\rm m}^2=0.7500$ mm inside the ray with $\alpha=0$ from the same point. The full map gives 0.7475 mm for this distance.

The ratio of aberration to slit width is $q=0.500$, which is below $12/19$, so \eqref{eq:fwhm} applies. The slits contribute 100 meV and the angles 12.5 meV, and
\begin{equation}
\Delta E_{1/2}=112.5\ \text{meV}.
\end{equation}
The peak transmission \eqref{eq:peak} is 0.875. The centroid of the pass band lies $\delta E=16.7$ meV above $E_0$, and its standard deviation is $\sigma_{\rm A}=43.5$ meV. By \eqref{eq:rate}, this choice of slit and angle collects 96.6\,\% of the largest count rate available at the same $\sigma_{\rm A}$.

The base width \eqref{eq:base} is 250.0 meV. The edges \eqref{eq:edges} of the full map give 250.3 meV, which is larger by 0.14\,\%.

To check the clearance I use \eqref{eq:harmonic} to rewrite the orbit \eqref{eq:orbit} as
\begin{equation}
\frac1r=\frac{\cos^2(\theta/2)}{r_1}+\frac{\sin^2(\theta/2)}{r_2}-\kappa\sin\theta,
\qquad \kappa^2=\frac{(1+\eta)\tan^2\alpha}{R_0\,p}.
\end{equation}
For a ray through both slits, $r_1$, $r_2$ and their harmonic mean $p$ lie between $R_0(1-b)$ and $R_0(1+b)$, and $\eta<b$. The first two terms are a weighted mean of $1/r_1$ and $1/r_2$, so
\begin{equation}
\frac1{1+b}-k\le\frac{R_0}{r}\le\frac1{1-b}+k,
\qquad k=\sqrt{\frac{1+b}{1-b}}\,\tan\alpha_{\rm m}.
\end{equation}
Every such ray stays between 142 mm and 159 mm and clears both hemispheres.

\section*{Problem 10. A model Si 2p doublet}

The analyser of Problem 9 records a Si 2p spectrum excited by photons of energy $h\nu=1500$ eV. Represent the spectrum by a model doublet with these assumed parameters: a $2p_{3/2}$ binding energy $E_{\rm b}=100$ eV below the Fermi level, a $2p_{1/2}$ component more strongly bound by $\Delta=0.6$ eV, and Gaussian components of full width at half maximum $\Gamma=0.3$ eV. Assume a spectrometer work function $\phi=4.5$ eV and a common Fermi level for sample and spectrometer. Find the separation of the components in the exit plane, and the shift and broadening of each in a scanned spectrum.

\paragraph{Solution.}
At the ground potential of the spectrometer, the centre of the $2p_{3/2}$ line has the kinetic energy
\begin{equation}
E_{\rm k}=h\nu-E_{\rm b}-\phi=1395.5\ \text{eV}.
\end{equation}
With $V_0$ measured from that ground, the electron reaches the entrance with $E=E_{\rm k}+eV_0$. The line centre is put on the mean orbit by $V_0=-1375.5$ V. This retardation subtracts the same energy from every electron, so the splitting at the entrance is still $\Delta$.

The centre of the $2p_{1/2}$ line then has $\varepsilon=-\Delta/E_0=-0.0300$. For $x_1=0$ and $\alpha=0$, equation \eqref{eq:lead} places it $D\Delta=9$ mm inside the $2p_{3/2}$ ray. The full map gives 8.74 mm, and the term $2R_0\varepsilon^2=0.27$ mm of \eqref{eq:series} accounts for most of the difference. This ray lands between the hemispheres and misses the exit slit.

I scan the spectrum by varying $V_0$ at fixed $E_0$, and I assume that the illumination of the slit and of the angles stays the same during the scan. The energy setting is $E_{\rm s}=E_0-eV_0$, so that $E-E_0=E_{\rm k}-E_{\rm s}$. A spectrum $N(E_{\rm k})$ produces the signal
\begin{equation}
S(E_{\rm s})\propto\int N(E_{\rm k})\,T\!\left(\frac{E_{\rm k}-E_{\rm s}}{E_0}\right)dE_{\rm k}.
\end{equation}
Two sharp lines give signals that do not overlap if their spacing exceeds $\Delta E_{\rm B}$. The model splitting is 2.40 times the base width and meets this condition. Since \eqref{eq:base} is proportional to $E_0$, the condition holds with these slits and angles for pass energies below 48 eV.

For a component of finite width, the normalised signal is the distribution of $E_{\rm s}=E_{\rm k}-E_0\varepsilon$, with $E_{\rm k}$ distributed as $N$ and $\varepsilon$ independently distributed as $T$. Its centroid is lower than that of $N$ by $\delta E$, and its variance is the sum of the two variances. The binding energy read from the scan as $h\nu-\phi-E_{\rm s}$ therefore has its centroid too high by 16.7 meV, according to \eqref{eq:shift}. Both components move by this amount, so the spacing of their centroids remains $\Delta$.

Each Gaussian component has the standard deviation $\sigma_0=\Gamma/\sqrt{8\ln2}=127.4$ meV and is recorded with
\begin{equation}
\sigma=\sqrt{\sigma_0^2+E_0^2\left(\frac{w^2}{24R_0^2}+\frac{4\alpha_{\rm m}^4}{45}\right)}=134.6\ \text{meV}.
\end{equation}
At 20 eV pass energy the analyser of 150 mm radius thus increases the standard deviation of each component of the model Si 2p doublet by 5.7\,\%. The slits supply 88\,\% of the added variance and the angular aberration supplies 12\,\%.